**Bruggeman and Maxwell-Garnett permittivities of a dielectric with spherical voids**

For a matrix of relative permittivity $m>1$ with void fraction $p$ and contrast $b=(1-m)/(1+2m)$, the two rules share the first-order term $3mbp$ and differ at second order by $k_B-k_{MG}=6mb^3p^2<0$. The program (where $m$ is called `em`) finds both permittivities numerically from their definitions: a coated sphere that leaves the outside field undisturbed, and a vanishing mean dipole factor. It asserts that these roots agree with the closed forms, that their extracted series coefficients match the derived ones, and that the ordering holds at the sampled porosities and reverses for $m<1$. A symbolic calculation asserts the identity behind the ordering at all porosities, and integration of the radial equation checks the field factors of single voids. For $m=3.0$ and $p=0.25$ the output gives 2.400 for Maxwell-Garnett and 2.380 for Bruggeman, a difference of 0.8%. It also shows that damaged sidewalls, with the rough values assumed, change the permittivity by much more than the choice of rule. The figure for water-lined pores is only a formal one: it assumes a continuous shell of bulk permittivity, which water filling 1% of the film cannot form in 2 nm pores, since the shell would be about 0.014 nm thick, far less than one molecule.

## Verification by program

```python
"""
Result under test: for a matrix of relative permittivity em > 1 holding a
volume fraction p of spherical voids (permittivity 1), with
b = (1 - em)/(1 + 2 em),
  Maxwell-Garnett  e_MG = em (1 + 3 b p + 3 b^2 p^2 + ...)
  Bruggeman        e_B  = em (1 + 3 b p + 9 b^2 p^2/(1 + 2 em) + ...)
so that e_B - e_MG = 6 em b^3 p^2 + ... < 0.
The effective permittivities are also found numerically from their
definitions: a coated sphere that leaves the outside field undisturbed
(Maxwell-Garnett), and a vanishing mean dipole factor (Bruggeman).
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def dipole_factor(outer_fractions, layer_eps, eps_out):
    """Dipole factor of a layered sphere of unit radius in a uniform field.
    outer_fractions: volume enclosed by each layer's outer surface."""
    grow, decay = 1.0, 0.0
    eps_list = list(layer_eps) + [eps_out]
    for i, fraction in enumerate(outer_fractions):
        r = fraction ** (1 / 3)
        potential = grow * r + decay / r**2
        displacement = eps_list[i] * (grow - 2 * decay / r**3)
        matching = np.array([[r, 1 / r**2],
                             [eps_list[i + 1], -2 * eps_list[i + 1] / r**3]])
        grow, decay = np.linalg.solve(matching, [potential, displacement])
    return -decay / grow


def neutral_permittivity(outer_fractions, layer_eps):
    """Surrounding permittivity in which the layered sphere has no dipole."""
    return brentq(lambda e: dipole_factor(outer_fractions, layer_eps, e),
                  0.5 * min(layer_eps), 2 * max(layer_eps),
                  xtol=1e-14, rtol=1e-14)


def mg_numeric(em, p):
    return neutral_permittivity([p, 1.0], [1.0, em])


def bruggeman_numeric(em, p):
    def mean_dipole(e):
        return (p * dipole_factor([1.0], [1.0], e)
                + (1 - p) * dipole_factor([1.0], [em], e))
    return brentq(mean_dipole, 0.5 * min(1, em), 2 * max(1, em),
                  xtol=1e-14, rtol=1e-14)


def contrast(em):
    return (1 - em) / (1 + 2 * em)


def mg_formula(em, p):
    b = contrast(em)
    return em * (1 + 2 * p * b) / (1 - p * b)


def bruggeman_formula(em, p):
    B = 2 * em - 1 - 3 * p * (em - 1)
    return (B + np.sqrt(B * B + 8 * em)) / 4


def radial_solution(dim, eps_in, eps_out):
    """Integrate the dipolar radial equation through a body of unit radius:
    dim 3 sphere, 2 cylinder across its axis, 1 slab along its normal.
    Returns inner field / applied field, and the decaying amplitude."""
    def rhs(r, y, eps):
        return [y[1] / (eps * r**(dim - 1)),
                (dim - 1) * eps * r**(dim - 3) * y[0]]
    r0, r_end = 1e-3, 3.0
    y = [r0, eps_in * r0**(dim - 1)]
    for start, stop, eps in ((r0, 1.0, eps_in), (1.0, r_end, eps_out)):
        y = solve_ivp(rhs, (start, stop), y, args=(eps,), method="DOP853",
                      rtol=1e-10, atol=1e-14).y[:, -1]
    slope = y[1] / (eps_out * r_end**(dim - 1))
    grow = ((dim - 1) * y[0] / r_end + slope) / dim
    decay = (y[0] - grow * r_end) * r_end**(dim - 1)
    return 1 / grow, -decay / grow


# --- single void: dipole factor and inner field from the radial equation ---
for em in (2.2, 3.0, 12.0):
    field, dipole = radial_solution(3, 1.0, em)
    assert abs(dipole - contrast(em)) < 1e-6
    assert abs(field - 3 * em / (1 + 2 * em)) < 1e-6
    assert abs(radial_solution(2, 1.0, em)[0] - 2 * em / (1 + em)) < 1e-6
    assert abs(radial_solution(1, 1.0, em)[0] - em) < 1e-6

# --- closed forms and ordering against roots of the defining conditions ---
for em in (0.5, 2.2, 3.0, 4.0, 12.0):
    for p in (0.02, 0.1, 0.25, 0.5, 0.8, 0.95):
        mg, br = mg_numeric(em, p), bruggeman_numeric(em, p)
        assert abs(mg - mg_formula(em, p)) < 1e-10
        assert abs(br - bruggeman_formula(em, p)) < 1e-10
        assert (br < mg) == (em > 1)
        Q = (6 * em * p**2 * (1 - p) * (em - 1)**3
             / (1 + 2 * em + p * (em - 1))**2)
        assert abs(mg - br - Q / (2 * (mg + em / (2 * br)))) < 1e-10


# --- series coefficients extracted from the numerical roots ---
def numerical_coefficients(function, em, step=0.01, order=6):
    values = [em] + [function(em, j * step) for j in range(1, order + 1)]
    powers = np.vander(np.arange(order + 1.0), increasing=True)
    c = np.linalg.solve(powers, values)
    return c[1] / step, c[2] / step**2


for em in (0.5, 2.2, 3.0, 4.0, 12.0):
    b = contrast(em)
    mg1, mg2 = numerical_coefficients(mg_numeric, em)
    br1, br2 = numerical_coefficients(bruggeman_numeric, em)
    # tolerances cover the interpolation error of the sixth-degree polynomial
    assert abs(mg1 - 3 * em * b) < 1e-6 and abs(br1 - 3 * em * b) < 1e-6
    assert abs(mg2 - 3 * em * b**2) < 2e-5
    assert abs(br2 - 9 * em * b**2 / (1 + 2 * em)) < 2e-5
    assert abs(br2 - mg2 - 6 * em * b**3) < 4e-5

# --- symbolic check of the quadratic and of its value at e_MG ---
e, m, q = sp.symbols("e m q", positive=True)
condition = q * (1 - e) / (1 + 2 * e) + (1 - q) * (m - e) / (m + 2 * e)
quadratic = sp.cancel(-condition * (1 + 2 * e) * (m + 2 * e))
B_sym = 2 * m - 1 - 3 * q * (m - 1)
assert sp.expand(quadratic - (2 * e**2 - B_sym * e - m)) == 0
b_sym = (1 - m) / (1 + 2 * m)
mg_sym = m * (1 + 2 * q * b_sym) / (1 - q * b_sym)
target = 6 * m * q**2 * (1 - q) * (m - 1)**3 / (1 + 2 * m + q * (m - 1))**2
assert sp.cancel(sp.together(quadratic.subs(e, mg_sym) - target)) == 0

# --- branch points of the Bruggeman root in the complex porosity plane ---
for em in (2.2, 3.0, 12.0):
    d = em - 1
    branch = np.roots([9 * d**2, -6 * d * (2 * em - 1),
                       (2 * em - 1)**2 + 8 * em])
    assert np.allclose(abs(branch), (1 + 2 * em) / (3 * d), rtol=1e-10)

# --- worked example: rough values for porous organosilicate glass ---
em, p = 3.0, 0.25
spacing_nm, pore_nm, voltage = 20.0, 2.0, 0.7
b = contrast(em)
slope = 3 * em * b
mg_second = 3 * em * b**2
br_second = 9 * em * b**2 / (1 + 2 * em)
mg, br = mg_numeric(em, p), bruggeman_numeric(em, p)
print(f"matrix permittivity e_m = {em:.2f}")
print(f"porosity p = {p:.2f}")
print(f"contrast b = {b:.5f}")
print(f"first-order coefficient, both = {slope:.5f}")
print(f"second-order coefficient, MG = {mg_second:.5f}")
print(f"second-order coefficient, Bruggeman = {br_second:.5f}")
print(f"second-order difference B-MG = {6 * em * b**3:.5f}")
print(f"Bruggeman series radius in p = {(1 + 2*em)/(3*(em - 1)):.4f}")
print(f"Maxwell-Garnett series radius in p = {1 / abs(b):.4f}")
print(f"full MG permittivity = {mg:.5f}")
print(f"full Bruggeman permittivity = {br:.5f}")
print(f"full difference B-MG = {br - mg:.5f}")
print(f"relative difference = {100 * (br - mg) / mg:.3f} %")
print(f"first-order permittivity = {em + slope * p:.5f}")
print(f"MG to second order = {em + slope*p + mg_second*p*p:.5f}")
print(f"Bruggeman to second order = {em + slope*p + br_second*p*p:.5f}")
print(f"difference to second order = {6 * em * b**3 * p * p:.5f}")
Q = 6*em*p**2*(1 - p)*(em - 1)**3 / (1 + 2*em + p*(em - 1))**2
print(f"Q at the MG value = {Q:.5f}")
p_inferred = brentq(lambda x: bruggeman_numeric(em, x) - mg, 0.01, 0.9)
print(f"porosity Bruggeman infers from MG value = {p_inferred:.5f}")

print("table: p, MG, Bruggeman, B-MG, second-order B-MG")
for x in (0.05, 0.10, 0.25, 0.40):
    a, c = mg_numeric(em, x), bruggeman_numeric(em, x)
    print(f"{x:.2f} {a:.5f} {c:.5f} {c - a:.5f} {6*em*b**3*x*x:.5f}")

# --- neglected effects: first-order shape shifts and idealized models ---
sphere_field = radial_solution(3, 1.0, em)[0]
needle_field = (1 + 2 * radial_solution(2, 1.0, em)[0]) / 3
disc_field = (2 + radial_solution(1, 1.0, em)[0]) / 3
print(f"field factor in spherical void = {sphere_field:.4f}")
print(f"mean field factor, needle voids = {needle_field:.4f}")
print(f"mean field factor, disc voids = {disc_field:.4f}")
for name, field in (("needle", needle_field), ("disc", disc_field)):
    shift = p * (1 - em) * (field - sphere_field)
    print(f"first-order shift, {name} voids = {shift:.4f}")

inverted = neutral_permittivity([1 - p, 1.0], [em, 1.0])
print(f"air-coated solid grains, permittivity = {inverted:.4f}")

water_eps, water_fraction = 80.0, 0.01
wet = neutral_permittivity([p - water_fraction, p, 1.0],
                           [1.0, water_eps, em])
print(f"water permittivity (rough) = {water_eps:.0f}")
print(f"water share of film volume = {100 * water_fraction:.1f} %")
print(f"permittivity with hypothetical bulk-water shell = {wet:.4f}")

damage_nm, damage_eps = 2.0, 4.0
cells = 200
width = spacing_nm / cells
centre = (np.arange(cells) + 0.5) * width
damaged = (centre < damage_nm) | (centre > spacing_nm - damage_nm)
conductance = np.where(damaged, damage_eps, mg) / width
matrix = (np.diag(conductance[:-1] + conductance[1:])
          - np.diag(conductance[1:-1], 1) - np.diag(conductance[1:-1], -1))
source = np.zeros(cells - 1)
source[0] = conductance[0]
inner_potential = np.linalg.solve(matrix, source)
wall_eps = conductance[0] * (1 - inner_potential[0]) * spacing_nm
series_eps = spacing_nm / ((spacing_nm - 2 * damage_nm) / mg
                          + 2 * damage_nm / damage_eps)
assert abs(wall_eps - series_eps) < 1e-9
print(f"line spacing = {spacing_nm:.0f} nm")
print(f"damaged layer on each wall = {damage_nm:.0f} nm")
print(f"damaged-layer permittivity (rough) = {damage_eps:.1f}")
print(f"permittivity with damaged walls = {wall_eps:.4f}")

mean_field = voltage / (spacing_nm * 1e-7) / 1e6
void_field = mean_field * sphere_field
print(f"line voltage = {voltage:.1f} V")
print(f"mean field = {mean_field:.3f} MV/cm")
print(f"field in an isolated void = {void_field:.3f} MV/cm")
print(f"pore diameter = {pore_nm:.0f} nm")
print(f"voltage across isolated pore = {void_field * 1e6 * pore_nm * 1e-7:.3f} V")
print("success")
```

Output:

```
matrix permittivity e_m = 3.00
porosity p = 0.25
contrast b = -0.28571
first-order coefficient, both = -2.57143
second-order coefficient, MG = 0.73469
second-order coefficient, Bruggeman = 0.31487
second-order difference B-MG = -0.41983
Bruggeman series radius in p = 1.1667
Maxwell-Garnett series radius in p = 3.5000
full MG permittivity = 2.40000
full Bruggeman permittivity = 2.38020
full difference B-MG = -0.01980
relative difference = -0.825 %
first-order permittivity = 2.35714
MG to second order = 2.40306
Bruggeman to second order = 2.37682
difference to second order = -0.02624
Q at the MG value = 0.12000
porosity Bruggeman infers from MG value = 0.24167
table: p, MG, Bruggeman, B-MG, second-order B-MG
0.05 2.87324 2.87224 -0.00100 -0.00105
0.10 2.75000 2.74621 -0.00379 -0.00420
0.25 2.40000 2.38020 -0.01980 -0.02624
0.40 2.07692 2.03654 -0.04038 -0.06717
field factor in spherical void = 1.2857
mean field factor, needle voids = 1.3333
mean field factor, disc voids = 1.6667
first-order shift, needle voids = -0.0238
first-order shift, disc voids = -0.1905
air-coated solid grains, permittivity = 2.2857
water permittivity (rough) = 80
water share of film volume = 1.0 %
permittivity with hypothetical bulk-water shell = 3.0366
line spacing = 20 nm
damaged layer on each wall = 2 nm
damaged-layer permittivity (rough) = 4.0
permittivity with damaged walls = 2.6087
line voltage = 0.7 V
mean field = 0.350 MV/cm
field in an isolated void = 0.450 MV/cm
pore diameter = 2 nm
voltage across isolated pore = 0.090 V
success
```
